# The high-low capacitance formula and its error from fast traps

**Definitions and conventions**

A metal-oxide-semiconductor capacitor on n-type material has a gate, an oxide of capacitance $C_{ox}$, and a semiconductor whose surface carries interface traps. All charges and capacitances are per unit area. The algebra uses atomic units, $e=\hbar=m_e=4\pi\epsilon_0=1$, and $kT$ is the thermal energy. An electron has charge $-1$, and an oxide of thickness $t$ and relative permittivity $\kappa_{ox}$ has $C_{ox}=\kappa_{ox}/4\pi t$.

The surface potential $\psi$ is the electrostatic potential at the semiconductor surface relative to the bulk. In depletion $\psi<0$. The trap density $D(E)$ counts levels per area and energy, and $f(E)$ is the probability that a level holds an electron. The Fermi level is $E_F$, and energies $E$ are measured from a band edge at the surface.

Oscillating quantities vary as $e^{i\omega t}$. A branch with admittance $Y$ has the complex capacitance $C^*=Y/i\omega$. Writing $C^*=a-ib$ gives $Y=i\omega a+\omega b$, so $a$ is the parallel capacitance and $b$ is the conductance divided by $\omega$. The meter is taken to report the parallel capacitance.

The interface is assumed uniform. Leakage, series resistance and minority carriers are neglected. The test signal is small compared with $kT$, and at each dc bias the trap occupation has reached equilibrium.

**The ideal formula**

Let $Q_s$ be the semiconductor charge, $Q_G$ the gate charge and $Q_0$ any fixed charge. The traps contribute $-\int D f\,dE$ plus a constant, which is absorbed in $Q_0$. Neutrality gives

$$Q_G=-Q_s-Q_0+\int D(E)f(E)\,dE. \tag{1}$$

The gate voltage is the sum of the drops across semiconductor and oxide, with a constant $V_0$ for the work-function difference:

$$V=V_0+\psi+\frac{Q_G}{C_{ox}}. \tag{2}$$

Raising $\psi$ lowers every electron level at the surface by the same amount relative to the Fermi level. With $f=[1+e^{(E-E_F)/kT}]^{-1}$ this means $df/d\psi=f(1-f)/kT$. Define

$$C_s=-\frac{dQ_s}{d\psi},\qquad C_{it}=\int D(E)\,\frac{f(1-f)}{kT}\,dE. \tag{3}$$

The weight $f(1-f)/kT$ has unit area and a width of a few $kT$ around $E_F$. Therefore $C_{it}$ is a thermal average of $D$, called $D_{it}$ below. The equality $C_{it}=D_{it}$ holds because $e=1$. In engineering units, $D_{it}$ is the capacitance in F/cm$^2$ divided by the elementary charge in coulombs, and comes out in cm$^{-2}$ eV$^{-1}$.

If the signal is so slow that all traps follow, (1) and (3) give $dQ_G/d\psi=C_s+C_{it}$. Differentiating (2) with respect to $Q_G$ then gives

$$\frac1{C_{LF}}=\frac{dV}{dQ_G}=\frac1{C_{ox}}+\frac1{C_s+C_{it}}. \tag{4}$$

If the signal is so fast that $f$ stays at its dc value, the trap term in (1) is constant and

$$\frac1{C_{HF}}=\frac1{C_{ox}}+\frac1{C_s}. \tag{5}$$

At equal dc bias the dc occupation is the same in both measurements. Hence $\psi$ and $C_s$ are the same. Solving (4) for $C_s+C_{it}$, solving (5) for $C_s$, and subtracting gives the Castagné-Vapaille formula:

$$D_{it}=\left(\frac1{C_{LF}}-\frac1{C_{ox}}\right)^{-1}-\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}. \tag{6}$$

No model of $C_s$ is needed, since it cancels.

**How traps respond at a finite frequency**

A level captures electrons at a rate proportional to the surface electron density $n_s$ and emits them at a rate independent of $n_s$:

$$\frac{df}{dt}=c\left[n_s(1-f)-n_1f\right],\qquad c=\sigma v. \tag{7}$$

Here $\sigma$ is the capture cross-section, $v$ the thermal speed, and $n_1$ the value of $n_s$ when the Fermi level lies at the trap level. In equilibrium the bracket vanishes, so $n_1f=n_s(1-f)$ and $n_s+n_1=n_s/f$.

For a nondegenerate semiconductor $n_s\propto e^{\psi/kT}$, so a small change $\delta\psi$ gives $\delta n_s=n_s\,\delta\psi/kT$. Linearizing (7) yields

$$i\omega\,\delta f=c\,n_s(1-f)\frac{\delta\psi}{kT}-\frac{c\,n_s}{f}\,\delta f .$$

Multiplying by $f/(c\,n_s)$ and collecting $\delta f$ gives

$$\delta f=\frac{f(1-f)}{kT}\,\frac{\delta\psi}{1+i\omega\tau f},\qquad \tau=\frac1{c\,n_s}. \tag{8}$$

Divide the traps into narrow groups $i$, with $C_i=D\,dE\,f(1-f)/kT$ and $x_i=\omega\tau_i$, where $\tau_i=\tau f$. By (3), $\sum_iC_i=C_{it}$. By (1) and (8), the semiconductor and traps together form a branch

$$C^*=C_s+\sum_i\frac{C_i}{1+ix_i}=a-ib, \tag{9}$$

$$a=C_s+C_p,\quad C_p=\sum_i\frac{C_i}{1+x_i^2},\quad b=\sum_i\frac{C_ix_i}{1+x_i^2}. \tag{10}$$

The part $C_p$ follows the signal in phase. The part $b$ describes energy loss, because delayed capture and emission make the trap current partly resistive.

**What the formula returns when traps respond**

The oxide is in series with this branch. The measured capacitance is

$$C_{HF}=\mathrm{Re}\,\frac{C_{ox}(a-ib)}{C_{ox}+a-ib}
=C_{ox}\,\frac{a(C_{ox}+a)+b^2}{(C_{ox}+a)^2+b^2}, \tag{11}$$

where numerator and denominator were multiplied by $C_{ox}+a+ib$. Subtracting from $C_{ox}$, the terms $b^2$ cancel in the numerator:

$$C_{ox}-C_{HF}=\frac{C_{ox}^2\,(C_{ox}+a)}{(C_{ox}+a)^2+b^2}. \tag{12}$$

The second term of (6) equals $C_{ox}C_{HF}/(C_{ox}-C_{HF})$. Dividing (11) by (12), the common denominator drops out:

$$\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}=a+\frac{b^2}{C_{ox}+a}. \tag{13}$$

The first term of (6) is still $C_s+C_{it}$. The value returned by the formula is therefore

$$D_{est}=C_{it}-C_p-\frac{b^2}{C_{ox}+C_s+C_p}. \tag{14}$$

Both subtracted terms are positive whenever traps respond at a finite frequency, so $D_{est}<D_{it}$. The first is the trap capacitance wrongly counted as semiconductor capacitance. The second arises because the oxide in series converts part of the branch's loss into parallel capacitance. Treating the high-frequency branch as the pure capacitance $C_s+C_p$ would miss it.

The estimate cannot become negative. Apply the Cauchy-Schwarz inequality to the lists $\sqrt{C_i/(1+x_i^2)}$ and $x_i\sqrt{C_i/(1+x_i^2)}$:

$$b^2\le C_p\sum_i\frac{C_ix_i^2}{1+x_i^2}=C_p(C_{it}-C_p). \tag{15}$$

Inserting this in (14) gives

$$D_{est}\ge(C_{it}-C_p)\,\frac{C_{ox}+C_s}{C_{ox}+C_s+C_p}\ge0. \tag{16}$$

These bounds hold for any distribution of trap levels and time constants within the stated circuit.

**Two cases in closed form**

Suppose first that all traps share one time constant, with $x=\omega\tau_1$. Let $S=C_{ox}+C_s$ and $r=C_{it}/S$. Then $C_p=C_{it}/(1+x^2)$ and $b=xC_p$, and (14) becomes

$$\frac{D_{est}}{D_{it}}=\frac{x^2}{1+x^2}\left[1-\frac{C_{it}}{S(1+x^2)+C_{it}}\right]=\frac{x^2}{1+r+x^2}. \tag{17}$$

Half the density is recovered at $x=\sqrt{1+r}$, so a larger trap density demands a higher frequency. At large $x$ the relative deficit falls as $(1+r)/x^2$.

Now let $D(E)$ be uniform over the energies that contribute, and let $c$ be the same for all levels. Since $df/dE=-f(1-f)/kT$, the energy integral becomes an integral over $f$ from 0 to 1:

$$\sum_i\frac{C_i}{1+ix_i}=D_{it}\int_0^1\frac{df}{1+ixf}=D_{it}\,\frac{\ln(1+ix)}{ix},\qquad x=\omega\tau. \tag{18}$$

Using $\ln(1+ix)=\tfrac12\ln(1+x^2)+i\arctan x$ and separating real and imaginary parts,

$$C_p=D_{it}\,\frac{\arctan x}{x},\qquad b=D_{it}\,\frac{\ln(1+x^2)}{2x}. \tag{19}$$

For small $x$, $C_p\approx D_{it}(1-x^2/3)$ and $b\approx D_{it}x/2$. To order $x^2$, (14) gives

$$\frac{D_{est}}{D_{it}}\approx x^2\left[\frac13-\frac{r}{4(1+r)}\right]. \tag{20}$$

For large $x$, $C_p\approx\pi D_{it}/2x$, while the loss term falls as $(\ln x)^2/x^2$. Thus

$$1-\frac{D_{est}}{D_{it}}\approx\frac{\pi}{2x}. \tag{21}$$

This deficit falls more slowly than for a single time constant. By (8) the time constant of a level is $\tau f$, which is short for sparsely filled levels above the Fermi level. Some of them keep following as the frequency rises. Result (21) requires the uniform density to extend above $E_F$ by well over $kT\ln x$. Nearer the band edge the supply of such levels ends.

**A silicon carbide example**

Take rough typical values for a 4H-SiC capacitor at 300 K: 50 nm of SiO$_2$, relative permittivities 3.9 and 9.7, and $10^{16}$ donors per cm$^3$. The trap density is uniform, $D_{it}=1.00\times10^{12}$ cm$^{-2}$ eV$^{-1}$, and $\sigma=10^{-15}$ cm$^2$. At the chosen bias the Fermi level lies 0.30 eV below the conduction-band edge at the surface. This distance is called the depth. The high frequency is 1 MHz.

With three valleys and mean mass $m=0.390$, the effective band density $N_c=6(mkT/2\pi)^{3/2}$ is $1.834\times10^{19}$ cm$^{-3}$, and $v=\sqrt{3kT/m}$ is $1.870\times10^7$ cm/s. With $kT=0.02585$ eV,

$$n_s=N_ce^{-0.30/0.02585}=1.67\times10^{14}\ \mathrm{cm^{-3}},\qquad \tau=\frac1{\sigma vn_s}=0.320\ \mu\mathrm s,$$

so $x=\omega\tau=2.01$. The surface potential is $\psi=kT\ln(N_c/N_D)-0.30\ \mathrm{eV}=-0.106$ eV, or $-0.106$ V in ordinary units.

The example also needs $C_s$. For ionized donors of density $N_D$ and no holes, Poisson's equation for the potential $\phi(z)$ is $\phi''=-(4\pi N_D/\kappa_s)(1-e^{\phi/kT})$. Multiplying by $\phi'$ and integrating from the neutral bulk to the surface gives

$$\tfrac12\phi'^2=\frac{4\pi N_DkT}{\kappa_s}F(u),\quad F=e^u-u-1,\quad u=\frac{\psi}{kT}.$$

In depletion, Gauss's law gives $Q_s=\kappa_s|\phi'|/4\pi=\sqrt{\kappa_sN_DkTF/2\pi}$. With $dF/d\psi=(e^u-1)/kT$,

$$C_s=-\frac{dQ_s}{d\psi}=\sqrt{\frac{\kappa_sN_D}{2\pi kT}}\;\frac{1-e^u}{2\sqrt F}. \tag{22}$$

This gives $C_s=91.0$ nF/cm$^2$, beside $C_{ox}=69.1$ and $C_{it}=160.2$ nF/cm$^2$. From (19), $C_p=88.5$ and $b=64.5$ nF/cm$^2$. In the same unit, (14) reads

$$D_{est}=160.2-88.5-\frac{64.5^2}{69.1+91.0+88.5}=160.2-88.5-16.7=55.0 .$$

Division by the elementary charge gives $D_{est}=3.4\times10^{11}$ cm$^{-2}$ eV$^{-1}$, or 34% of the true density. In atomic units the estimate is $2.6\times10^{-4}$ and the true density $7.6\times10^{-4}$.

The measured capacitances would be $C_{LF}=54.2$ and $C_{HF}=51.1$ nF/cm$^2$. With frozen traps, $C_{HF}$ would be 39.3 nF/cm$^2$. The small gap between the two measured curves therefore reflects fast traps, not a low trap density.

As a test of (14), the nonlinear rate equation (7) was integrated in time together with the charge balance (1) and (2), under a small sinusoidal gate voltage. The in-phase gate charge, inserted in (6), gave $D_{est}/D_{it}=0.3435$, the same to four digits as (14).

**Dependence on depth and frequency**

With everything but the bias fixed, the recovered fraction at 1 MHz is 0.02 at a depth of 0.25 eV, 0.34 at 0.30 eV, 0.86 at 0.35 eV and 0.98 at 0.40 eV. The main cause is the exponential growth of $\tau$ with depth. A density that is truly uniform thus appears to fall steeply towards the band edge. For these parameters the error at 1 MHz is below 10% of $D_{it}$ at depths beyond 0.36 eV, as long as all traps still follow the low-frequency signal.

At the fixed depth of 0.30 eV, the fraction is 0.008 at 0.1 MHz, 0.90 at 10 MHz and 0.992 at 100 MHz. At 0.1 MHz, $x=0.20$ and $r=1.00$, so (20) gives 0.008. At 100 MHz, $x=201$ and (21) gives a deficit of 0.0078. The loss term, 0.0007, accounts for the remaining difference from the full value, 0.0085.

**The real device and the limits of the model**

The oxide thickness and doping are ordinary for SiC power devices. The trap density is of a plausible order near the conduction band, but real densities vary with oxide treatment and generally rise towards the band edge. The cross-section is the least certain input. Changing it to $10^{-16}$ or $10^{-14}$ cm$^2$ changes the fraction at 0.30 eV from 0.34 to 0.90 or 0.008. Taking the thermal speed from the smallest or largest principal mass, 0.31 or 0.58, gives 0.31 or 0.41. A spread of surface potential of 0.05 V rms, treated as parallel patches beneath a common oxide capacitance, gives 0.42. This value depends on the treatment: if each patch has its own share of the oxide capacitance, the same spread gives about 0.57.

A steep density changes what the formula measures. Let $D(E)=D(E_F)e^{(E-E_F)/E_0}$ and $\alpha=kT/E_0<1$. Since $e^{(E-E_F)/kT}=(1-f)/f$, the average in (3) is

$$\frac{D_{it}}{D(E_F)}=\int_0^1\left(\frac{1-f}{f}\right)^{\alpha}df=\Gamma(1-\alpha)\Gamma(1+\alpha)=\frac{\pi\alpha}{\sin\pi\alpha}. \tag{23}$$

This exceeds one. For $E_0=0.1$ eV and a depth of 0.50 eV, the formula returns 1.12 times the local density $D(E_F)$ but 0.997 times the thermal average. The underestimate proved above refers to the average, and a result above the local density does not contradict it.

Temperature matters strongly. At a depth of 0.40 eV, with density, doping and cross-section held fixed, the fraction falls from 0.98 at 300 K to 0.01 at 450 K. A frequency adequate at room temperature can fail in a hot measurement.

The low-frequency assumption fails at the other end of the gap. The time $\tau=e^{\text{depth}/kT}/(\sigma vN_c)$ exceeds 1 s beyond 0.69 eV. A 1 Hz sinusoidal signal misses most of the in-phase trap response there. One second after a small step in gate voltage, little of the response is missing at 0.69 eV, but most of it is at 0.80 eV. At a given $\psi$ a missed response lowers $C_{LF}$ and the first term of (6), which is a second source of underestimation. The dc occupation may also be out of equilibrium, and then the assumption of equal $\psi$ needs separate support.

An error in $C_{ox}$ is amplified. Let $B_1$ and $B_2$ be the first and second terms of (6). At fixed measured capacitances, $dB_j/dC_{ox}=-B_j^2/C_{ox}^2$, so a small relative error in $C_{ox}$ changes $D_{est}=B_1-B_2$ by $-(B_1+B_2)/C_{ox}$ times that relative error, as a fraction of $D_{est}$. Here $B_1=251.2$ and $B_2=196.2$ nF/cm$^2$, and the factor is about 6.5. Taking $C_{ox}$ 1% too large lowers the recovered fraction from 0.3435 to 0.3225, or by 6% of the estimate. The resistance of a 10 µm epitaxial layer changes the fraction by less than 0.001 at 1 MHz. The substrate and contacts are not included, and series resistance matters more at higher frequency. At 100 MHz a total of 0.01 Ω cm$^2$ would raise the apparent fraction to about 1.07, above the true density. If all donors had a 0.12 eV level, about 9% would be un-ionized in the bulk, which would modify $C_s$. Degeneracy and equilibrium holes are negligible here. The oxide field changes by 0.09 MV/cm from flat band, far below the rough breakdown value of 10 MV/cm, and the tunnelling exponent of 546 for a 2.7 eV barrier makes direct tunnelling negligible. Oxide traps close to the interface, which exchange electrons with the semiconductor by tunnelling, are not described by (7) and are not included. The numerical output lists most of the estimates in this section.

## Numbers as computed

```
INPUT (rough 4H-SiC values)
oxide thickness 50 nm; permittivities 3.9, 9.7
donors 1.0e+16 cm^-3; temperature 300 K
true D_it 1.00e+12 cm^-2 eV^-1; cross-section 1e-15 cm^2
masses (0.58, 0.31, 0.33) m_e, 3 valleys; mean 0.390 m_e
Fermi depth at surface 0.30 eV; frequency 1 MHz
INTERMEDIATE
kT 0.02585 eV; band density 1.834e+19 cm^-3
thermal speed 1.870e+07 cm/s
surface potential -0.1057 V
surface electrons 1.673e+14 cm^-3
trap time tau 0.3196 us; omega*tau 2.0079
C_ox 69.063 nF/cm^2
C_s 91.001 nF/cm^2
C_it 160.218 nF/cm^2
C_p 88.469 nF/cm^2
b 64.463 nF/cm^2
loss term 16.720 nF/cm^2
C_LF 54.171 nF/cm^2
C_HF responding 51.081 nF/cm^2
C_HF ideal 39.264 nF/cm^2
low branch 251.219 nF/cm^2
high branch 196.190 nF/cm^2
RESULT
D_est 3.4346e+11 cm^-2 eV^-1; D_est/D_it 0.3435
atomic units: D_it 7.6200e-04, D_est 2.6172e-04
time-domain D_est/D_it 0.3435
depth 0.25 eV, 1 MHz: D_est/D_it 0.0179
depth 0.30 eV, 1 MHz: D_est/D_it 0.3435
depth 0.35 eV, 1 MHz: D_est/D_it 0.8558
depth 0.40 eV, 1 MHz: D_est/D_it 0.9811
depth 0.50 eV, 1 MHz: D_est/D_it 0.9997
depth 0.30 eV, 0.1 MHz: D_est/D_it 0.0082
depth 0.30 eV, 10 MHz: D_est/D_it 0.9035
depth 0.30 eV, 100 MHz: D_est/D_it 0.9915
error below 10% beyond depth 0.359 eV (1 MHz)
NEGLECTED EFFECTS (ratio = D_est/D_it)
depth 0.40 eV at 450 K: ratio 0.0125
cross-section 1e-16, 1e-14 cm^2: ratio 0.9035, 0.0082
speed from mass 0.31, 0.58 m_e: ratio 0.3060, 0.4104
potential fluctuations 0.05 V rms: ratio 0.4203
steep D(E), 0.1 eV decay, depth 0.30 eV: D_est/local 0.2800, /average 0.2503
steep D(E), 0.1 eV decay, depth 0.50 eV: D_est/local 1.1157, /average 0.9970
10 um layer, 900 cm2/Vs: 6.94e-04 ohm cm^2, ratio 0.3437
C_ox taken 1% too large: ratio 0.3225
un-ionized donors (0.12 eV level) 9.3 %
degeneracy correction in bulk 1.9e-04
equilibrium surface holes (N_v = N_c) 3e-31 cm^-3
oxide-field change from flat band 0.0921 MV/cm
tunnelling exponent (2.7 eV, 0.42 m_e) 546
traps slower than 1 s beyond depth 0.687 eV
```
